# Recovering Tip Forces from Frequency Shifts at Arbitrary Oscillation Amplitude: a program that tests the result

```python
"""Frequency-modulation force microscopy: forward integral and two inversions.

Result under test: for closest distance d, amplitude A and stiffness k,
  shift/f0 = -(1/(pi k A)) Int_{-1}^{1} F(d + A(1+u)) u/sqrt(1-u^2) du
to first order in F/(kA). It is inverted by the Sader-Jarvis formula and by a
triangular matrix (force constant on cells of width h).
Forces are real parts of sums c*exp(-lam*(z - SIGMA)); a Morse force has two
terms. T(x) = exp(-x) I1(x) is the response to one exponential, x = lam*A.
R(x) is the factor by which Sader-Jarvis multiplies that exponential.
Units: eV, angstrom; frequencies in Hz.
"""
import numpy as np
from mpmath import zeta
from scipy import constants
from scipy.linalg import solve_triangular, toeplitz
from scipy.signal import lfilter
from scipy.special import ive, jn_zeros

DEPTH, KAPPA, SIGMA = 1.0, 1.5, 2.5
K, F0, NOISE_HZ = 100.0, 30000.0, 0.1
H, Z_START, LENGTH = 0.02, 2.3, 40.0
MORSE = [(-2 * KAPPA * DEPTH, KAPPA), (2 * KAPPA * DEPTH, 2 * KAPPA)]
Z_MIN = SIGMA + np.log(2) / KAPPA
NN = constants.e / 1e-10 * 1e9
N_PER_M = constants.e / 1e-20


def force(terms, z):
    return sum(np.real(c * np.exp(-lam * (z - SIGMA))) for c, lam in terms)


def derivative(terms):
    return [(-lam * c, lam) for c, lam in terms]


def shift(terms, d, A, k=K, nodes=64):
    """Relative frequency shift by quadrature of the defining integral."""
    u = np.cos((np.arange(nodes) + 0.5) * np.pi / nodes)
    z = np.asarray(d, float)[..., None] + A * (1 + u)
    return -np.mean(force(terms, z) * u, axis=-1) / (k * A)


def potential(z):
    e = np.exp(-KAPPA * (z - SIGMA))
    return DEPTH * (e * e - 2 * e)


def exact_shift(d, A, k):
    """Exact period of the anharmonic oscillator between d and d + 2A."""
    rest = d + A + (potential(d + 2 * A) - potential(d)) / (2 * k * A)
    energy = 0.5 * k * (d - rest) ** 2 + potential(d)
    theta = (np.arange(200) + 0.5) * np.pi / 200
    z = d + A * (1 + np.cos(theta))
    gap = energy - 0.5 * k * (z - rest) ** 2 - potential(z)
    return 1 / np.mean(A * np.sin(theta) * np.sqrt(k / 2 / gap)) - 1


def response(x):
    x = np.asarray(x, complex)
    return ive(1, x) * np.exp(-1j * x.imag)


def sj_factor(x):
    x = np.asarray(x, complex)
    return response(x) * 2 / x * (1 + np.sqrt(x) / 8
                                  + np.sqrt(np.pi / 2) * x ** 1.5)


GL_X, GL_W = np.polynomial.legendre.leggauss(600)
S_NODE, S_WEIGHT = 6 * (GL_X + 1), 6 * GL_W


def sader_jarvis(terms, d, A):
    """Sader-Jarvis integral, with t = d + s^2 removing the singularity."""
    t = np.asarray(d, float)[..., None] + S_NODE ** 2
    om = shift(terms, t, A)
    slope = shift(derivative(terms), t, A)
    body = (2 * S_NODE + np.sqrt(A / np.pi) / 4) * om
    body = body - np.sqrt(2) * A ** 1.5 * slope
    return 2 * K * np.sum(body * S_WEIGHT, axis=-1)


def cell_weights(A, h):
    m = int(round(2 * A / h))
    assert abs(m * h - 2 * A) < 1e-9
    u = -1 + 2 * np.arange(m + 1) / m
    return np.diff(np.sqrt(np.clip(1 - u * u, 0, None)))


def matrix_inverse(om, A, h):
    """Back substitution from the far end; last axis is distance."""
    far_first = np.asarray(om)[..., ::-1]
    out = lfilter([1.0], cell_weights(A, h), far_first, axis=-1)
    return np.pi * K * A * out[..., ::-1]


def impulse_response(A, h, length=LENGTH):
    pulse = np.zeros(int(round(length / h)))
    pulse[-1] = 1.0
    return matrix_inverse(pulse, A, h)[::-1]


def sj_grid_weights(A, h, n):
    """Sader-Jarvis for shift data joined by straight lines."""
    m = np.arange(n, dtype=float)
    plain = np.full(n, h)
    plain[0] = h / 2
    half = (m + 1) ** 1.5 - 2 * m ** 1.5 + np.abs(m - 1) ** 1.5
    half[0] = 1.0
    half *= 4 / 3 * np.sqrt(h)
    e = np.sqrt(m + 1) - np.sqrt(m)
    diff = np.concatenate(([e[0]], np.diff(e)))
    return 2 * K * (plain + np.sqrt(A / np.pi) / 8 * half
                    + np.sqrt(2 / h) * A ** 1.5 * diff)


def grid(h):
    return Z_START + h * np.arange(int(round(LENGTH / h)))


# Forward integral: exact dynamics, limits, exponential response
first = shift(MORSE, Z_MIN, 1.0)
exact = exact_shift(Z_MIN, 1.0, K)
dev = [exact_shift(Z_MIN, 1.0, k) - shift(MORSE, Z_MIN, 1.0, k)
       for k in (1e3, 1e4)]
assert abs(dev[0] / dev[1] - 100) < 10
small = shift(MORSE, 3.5, 1e-3)
gradient = -force(derivative(MORSE), 3.5 + 1e-3) / (2 * K)
assert abs(small / gradient - 1) < 1e-4
big_a = 1000.0
big = shift(MORSE, Z_MIN, big_a, nodes=4000)
half_int = np.sum(2 * force(MORSE, Z_MIN + S_NODE ** 2) * S_WEIGHT)
assert abs(big * np.sqrt(2) * np.pi * K * big_a ** 1.5 / half_int - 1) < 2e-3
for amp in (0.25, 1.0, 4.0):
    closed = [(c * response(lam * amp) / (K * amp), lam) for c, lam in MORSE]
    assert abs(force(closed, 2.7) - shift(MORSE, 2.7, amp)) < 1e-12

# Sader-Jarvis factor on the positive axis
xs = np.logspace(-6, 6, 24001)
factor = sj_factor(xs).real
worst = np.argmax(np.abs(factor - 1))
assert abs(factor[worst] - 1) < 0.06
assert abs(factor[0] - 1) < 1e-3 and abs(factor[-1] - 1) < 1e-3

print(f"Morse depth {DEPTH:.1f} eV, kappa {KAPPA:.1f} 1/A, "
      f"equilibrium {SIGMA:.1f} A")
print(f"stiffness {K:.0f} eV/A^2 = {K * N_PER_M:.0f} N/m, f0 {F0:.0f} Hz")
print(f"step {H} A, scan {Z_START} to {Z_START + LENGTH:.1f} A, "
      f"noise {NOISE_HZ} Hz per point")
f_min = force(MORSE, Z_MIN)
print(f"force minimum at {Z_MIN:.4f} A: {f_min:.4f} eV/A = {f_min*NN:.3f} nN")
print(f"A=1 A, d at force minimum: integral {first * F0:.3f} Hz, "
      f"exact motion {exact * F0:.3f} Hz")
print(f"deviation ratio for k 1000 and 10000 eV/A^2: {dev[0] / dev[1]:.2f}")
print(f"largest Sader-Jarvis factor error {100*(factor[worst]-1):.2f} % "
      f"at x = {xs[worst]:.3f}")

# Both inversions on the Morse force
z = grid(H)
mid = z + H / 2
window = mid < 6.3
probe = np.linspace(Z_START, 6.3, 41)
eps = NOISE_HZ / F0
print("errors: largest absolute error for z from 2.3 to 6.3 A")
for amp in (0.25, 1.0, 4.0):
    sj = sader_jarvis(MORSE, probe, amp)
    predicted = [(c * sj_factor(lam * amp), lam) for c, lam in MORSE]
    assert np.max(np.abs(sj - force(predicted, probe))) < 1e-7
    mat = matrix_inverse(shift(MORSE, z, amp), amp, H)
    g = np.cumsum(cell_weights(amp, H))[:-1]
    steps = H * np.arange(1, len(g) + 1)
    t_h = [2 / np.pi * np.sinh(lam * H / 2) * np.sum(g * np.exp(-lam * steps))
           for _, lam in MORSE]
    law = [(c * response(lam * amp) / t, lam)
           for (c, lam), t in zip(MORSE, t_h)]
    assert np.max(np.abs(mat - force(law, mid))[window]) < 1e-7
    sj_err = np.max(np.abs(sj - force(MORSE, probe)))
    mat_err = np.max(np.abs(mat - force(MORSE, mid))[window])
    sj_noise = eps * np.linalg.norm(sj_grid_weights(amp, H, len(z)))
    mat_noise = eps * np.linalg.norm(impulse_response(amp, H))
    r1, r2 = (sj_factor(lam * amp).real for _, lam in MORSE)
    zero_shift = np.log(r2 / r1) / KAPPA
    assert abs(sader_jarvis(MORSE, SIGMA + zero_shift, amp)) < 1e-7
    print(f"A = {amp} A: shift at force minimum "
          f"{shift(MORSE, Z_MIN, amp) * F0:.3f} Hz")
    print(f"  factors R(kappa A) {r1:.4f}, R(2 kappa A) {r2:.4f}; "
          f"force zero moved {zero_shift:.4f} A")
    print(f"  force at minimum: Sader-Jarvis "
          f"{sader_jarvis(MORSE, Z_MIN, amp):.4f}, matrix "
          f"{np.interp(Z_MIN, mid, mat):.4f} eV/A")
    print(f"  largest error: Sader-Jarvis {sj_err:.4f}, "
          f"matrix {mat_err:.4f} eV/A")
    print(f"  force noise at 2.3 A: Sader-Jarvis {sj_noise:.4f}, "
          f"matrix {mat_noise:.4f} eV/A")

# Matrix convergence and its leading error coefficient
A = 1.0
errors = []
for h in (0.04, 0.02, 0.01):
    zz = grid(h)
    mm = zz + h / 2
    rec = matrix_inverse(shift(MORSE, zz, A), A, h)
    errors.append(np.max(np.abs(rec - force(MORSE, mm))[mm < 6.3]))
order = np.log2(errors[1] / errors[2])
assert 1.3 < order < 1.7
h = 0.01
w = cell_weights(A, h)
for lam in (KAPPA, 2 * KAPPA):
    t = response(lam * A).real
    t_h = np.sum(w * np.exp(-lam * h * (np.arange(len(w)) + 0.5))) / np.pi
    lead = (float(zeta(-0.5)) * np.sqrt(2 / A) * h ** 1.5
            * (1 + np.exp(-2 * lam * A)) * lam / (np.pi * t))
    assert abs((t_h / t - 1) / lead - 1) < 0.05
print("A = 1 A, matrix error at h = 0.04, 0.02, 0.01 A: "
      + ", ".join(f"{e:.5f}" for e in errors) + " eV/A")
print(f"observed order in h: {order:.3f}")

# Recursive solution equals a dense triangular solve
n_small = 400
z_far = 6.0 + H * np.arange(n_small)
data = shift(MORSE, z_far, A)
row = np.zeros(n_small)
w = cell_weights(A, H)
row[:len(w)] = w
column = np.zeros(n_small)
column[0] = w[0]
dense = solve_triangular(toeplitz(column, row) / (np.pi * K * A), data)
assert np.allclose(dense, matrix_inverse(data, A, H), atol=1e-10)

# Noise: zeros on the unit circle, accumulation, Monte Carlo
moduli = np.abs(np.roots(w))
assert np.max(np.abs(moduli - 1)) < 1e-7
pulse = impulse_response(A, H)
growth = np.sum(pulse ** 2) / np.sum(pulse[:len(pulse) // 2] ** 2)
assert abs(growth - 2) < 0.3
refine = np.linalg.norm(impulse_response(A, H / 2)) / np.linalg.norm(pulse)
assert 1.3 < refine < 1.55
sj_w = sj_grid_weights(A, H, len(z))
sj_growth = np.sum(sj_w ** 2) / np.sum(sj_w[:len(z) // 2] ** 2)
assert sj_growth < 1.05
near = sj_w @ shift(MORSE, Z_MIN + H * np.arange(len(z)), A)
assert abs(near - sader_jarvis(MORSE, Z_MIN, A)) < 0.02 * abs(f_min)
noise = np.random.default_rng(7).normal(0, eps, (400, len(z)))
mc_mat = np.std(matrix_inverse(noise, A, H)[:, 0])
mc_sj = np.std(noise @ sj_w)
assert abs(mc_mat / (eps * np.linalg.norm(pulse)) - 1) < 0.15
assert abs(mc_sj / (eps * np.linalg.norm(sj_w)) - 1) < 0.15
print(f"largest distance of matrix zeros from unit circle: "
      f"{np.max(np.abs(moduli - 1)):.1e}")
print(f"noise variance ratio, 40 A to 20 A scan: matrix {growth:.3f}, "
      f"Sader-Jarvis {sj_growth:.3f}")
print(f"matrix noise ratio on halving h: {refine:.3f}")
print(f"Monte Carlo noise, 400 scans: Sader-Jarvis {mc_sj:.4f}, "
      f"matrix {mc_mat:.4f} eV/A")

# Blind wavelength and a slowly decaying ripple near it
q = jn_zeros(1, 1)[0] / A
assert np.max(np.abs(shift([(1.0, 1j * q)], probe, A))) < 1e-13
ripple = [(0.1, 0.25 + 1j * q)]
both = MORSE + ripple
x_r = ripple[0][1] * A
sj_r = sader_jarvis(both, probe, A) - sader_jarvis(MORSE, probe, A)
expected = [(ripple[0][0] * sj_factor(x_r), ripple[0][1])]
assert np.max(np.abs(sj_r - force(expected, probe))) < 1e-6
mat_r = (matrix_inverse(shift(both, z, A), A, H)
         - matrix_inverse(shift(MORSE, z, A), A, H))
sj_rerr = np.max(np.abs(sj_r - force(ripple, probe)))
mat_rerr = np.max(np.abs(mat_r - force(ripple, mid))[window])
assert abs(sj_factor(x_r) - 1) > 0.5 and sj_rerr > 5 * mat_rerr
print(f"blind wavelength at A = 1 A: {2 * np.pi / q:.4f} A")
print(f"ripple: amplitude {ripple[0][0]} eV/A at 2.5 A, "
      f"decay rate {ripple[0][1].real} 1/A")
print(f"ripple response |T| {abs(response(x_r)):.4f}, "
      f"Sader-Jarvis factor |R| {abs(sj_factor(x_r)):.4f}")
print(f"largest ripple error without noise: Sader-Jarvis {sj_rerr:.4f}, "
      f"matrix {mat_rerr:.4f} eV/A")
print("PASS")
```

Output:

```
Morse depth 1.0 eV, kappa 1.5 1/A, equilibrium 2.5 A
stiffness 100 eV/A^2 = 1602 N/m, f0 30000 Hz
step 0.02 A, scan 2.3 to 42.3 A, noise 0.1 Hz per point
force minimum at 2.9621 A: -0.7500 eV/A = -1.202 nN
A=1 A, d at force minimum: integral -54.282 Hz, exact motion -54.334 Hz
deviation ratio for k 1000 and 10000 eV/A^2: 100.06
largest Sader-Jarvis factor error -4.59 % at x = 0.349
errors: largest absolute error for z from 2.3 to 6.3 A
A = 0.25 A: shift at force minimum -65.163 Hz
  factors R(kappa A) 0.9543, R(2 kappa A) 0.9734; force zero moved 0.0132 A
  force at minimum: Sader-Jarvis -0.7014, matrix -0.7556 eV/A
  largest error: Sader-Jarvis 0.0589, matrix 0.0180 eV/A
  force noise at 2.3 A: Sader-Jarvis 0.0011, matrix 0.0066 eV/A
A = 1.0 A: shift at force minimum -54.282 Hz
  factors R(kappa A) 1.0092, R(2 kappa A) 1.0142; force zero moved 0.0033 A
  force at minimum: Sader-Jarvis -0.7532, matrix -0.7497 eV/A
  largest error: Sader-Jarvis 0.0402, matrix 0.0131 eV/A
  force noise at 2.3 A: Sader-Jarvis 0.0078, matrix 0.0264 eV/A
A = 4.0 A: shift at force minimum -10.836 Hz
  factors R(kappa A) 0.9998, R(2 kappa A) 0.9945; force zero moved -0.0035 A
  force at minimum: Sader-Jarvis -0.7538, matrix -0.7492 eV/A
  largest error: Sader-Jarvis 0.0293, matrix 0.0130 eV/A
  force noise at 2.3 A: Sader-Jarvis 0.0621, matrix 0.1125 eV/A
A = 1 A, matrix error at h = 0.04, 0.02, 0.01 A: 0.03497, 0.01314, 0.00482 eV/A
observed order in h: 1.449
largest distance of matrix zeros from unit circle: 4.7e-15
noise variance ratio, 40 A to 20 A scan: matrix 1.909, Sader-Jarvis 1.003
matrix noise ratio on halving h: 1.413
Monte Carlo noise, 400 scans: Sader-Jarvis 0.0076, matrix 0.0260 eV/A
blind wavelength at A = 1 A: 1.6398 A
ripple: amplitude 0.1 eV/A at 2.5 A, decay rate 0.25 1/A
ripple response |T| 0.0791, Sader-Jarvis factor |R| 0.3655
largest ripple error without noise: Sader-Jarvis 0.0635, matrix 0.0015 eV/A
PASS
```
